# Completing the RPA response by closure and fixing the denominator with the f-sum rule

The random-phase (RPA) correlation energy of a closed-shell system needs the independent-particle response $\chi_0$, a sum over all empty orbitals. Keep the lowest $N$ orbitals, give every higher orbital one common energy $\bar\varepsilon$, and sum their matrix elements by closure. In a Coulomb-scaled response basis the completed response is

$$\bar\Pi(i\omega)=\Pi_N(i\omega)-4\sum_{i}^{\rm occ} g(\bar\varepsilon-\varepsilon_i,\omega)\,M^{(0)}_i,\qquad g(\Delta,\omega)=\frac{\Delta}{\Delta^2+\omega^2},$$

where the weight $M^{(0)}_i$ and the first energy moment $M^{(1)}_i$ of the dropped orbitals follow from the kept ones alone. A single number $\bar\varepsilon$ cannot in general satisfy the f-sum rule, which is a matrix equation. It can satisfy one weighted trace of it. If the weight is

$$K_i=-\frac{2}{\pi}\int_0^\infty d\omega\;\partial_\Delta g(\bar\varepsilon-\varepsilon_i,\omega)\,\big[1-(1-\bar\Pi)^{-1}\big],$$

and $\varepsilon^*$ solves $\sum_i{\rm Tr}\,K_i\,[M^{(1)}_i-(\varepsilon^*-\varepsilon_i)M^{(0)}_i]=0$, then

$$E(\varepsilon_{N+1})\;\le\;E_{\rm exact}\;\le\;E(\varepsilon^*)\;\le\;E_N .$$

Here $E(\bar\varepsilon)$ is the RPA energy of $\bar\Pi$, $E_N$ that of the truncated sum, and $E_{\rm exact}$ that of the sum over all empty orbitals in the same finite response basis. The cutoff of the response basis is a separate error, which this scheme does not touch. The replacement itself is known as the extrapolar or common-energy-denominator approximation.

## Setting

Hartree atomic units are used. The orbitals $\phi_n$ are real eigenfunctions of $h=-\tfrac12\nabla^2+v(\mathbf r)$ with a local potential and periodic or decaying boundary conditions, so that $h$ is symmetric. Energies are ordered, $\varepsilon_1\le\varepsilon_2\le\dots$. Indices $i,j$ run over the doubly occupied orbitals, $a$ over empty ones and $n$ over all, and a finite gap makes $\Delta_{ia}=\varepsilon_a-\varepsilon_i$ positive. The response basis has $n_P$ real orthonormal functions in which the Coulomb kernel is diagonal with entries $v_P$. Each is multiplied by $\sqrt{v_P}$, and the scaled function is called $f_P$. The column vector $b_{in}$ has components $\langle i|f_P|n\rangle$; reality gives $b_{in}=b_{ni}$.

The response at imaginary frequency is the response to a real, exponentially growing field $\delta v=\lambda f_Q\,e^{\omega t}$ with $\omega>0$. Write the perturbed orbital as $\phi_ie^{-i\varepsilon_it}+\sum_{n\ne i}c_n\phi_ne^{-i\varepsilon_nt}$. To first order, $i\dot c_n=\lambda\, b_{in,Q}\,e^{(\omega+i\Delta_{in})t}$, and integration from $t=-\infty$ gives $c_n=-i\lambda\, b_{in,Q}\,e^{(\omega+i\Delta_{in})t}/(\omega+i\Delta_{in})$. The change of $\langle f_P\rangle$ in this orbital is $2\,{\rm Re}\sum_n b_{in,P}\,c_ne^{-i\Delta_{in}t}$. Since

$${\rm Re}\,\frac{-i}{\omega+i\Delta}={\rm Re}\,\frac{-i(\omega-i\Delta)}{\omega^2+\Delta^2}=-g(\Delta,\omega),$$

each spin orbital contributes $-2\sum_n g(\Delta_{in},\omega)\,b_{in}b_{in}^T$. In the sum over $i$ the terms with $n=j$ occupied cancel in pairs, because $g$ is odd in $\Delta$ and $b_{ij}=b_{ji}$. Two spin directions give another factor 2:

$$\Pi(i\omega)=v^{1/2}\chi_0v^{1/2}=-4\sum_i\sum_a g(\Delta_{ia},\omega)\,b_{ia}b_{ia}^T .$$

Every term is negative semidefinite, so $\Pi\le0$. The program printed after this text checks the prefactor at $\omega=0$ against a finite static field; for the unscaled $\cos 2kx$ function of the model below both routes give $-0.02365893\ {\rm Ha^{-1}bohr^{-3}}$.

The starting point for the energy is the adiabatic-connection formula $E_c=-\frac1{2\pi}\int_0^1d\lambda\int_0^\infty d\omega\,{\rm Tr}\,v(\chi_\lambda-\chi_0)$ with the RPA response $\chi_\lambda=\chi_0+\lambda\chi_0v\chi_\lambda$. In scaled form $v^{1/2}\chi_\lambda v^{1/2}=\Pi(1-\lambda\Pi)^{-1}$. For an eigenvalue $p\le0$ of $\Pi$, $-\int_0^1d\lambda\,[p/(1-\lambda p)-p]=\ln(1-p)+p$, hence

$$E[\Pi]=\frac1{2\pi}\int_0^\infty d\omega\,F(\Pi(i\omega)),\qquad F(\Pi)={\rm Tr}\,[\ln(1-\Pi)+\Pi].$$

All numbers refer to one model with round parameters: a cubic cell of side $a=6$ bohr and volume $\mathcal V=216\ {\rm bohr^3}$, potential $v=-V_0(\cos kx+\cos ky+\cos kz)$ with $V_0=1$ Ha and $k=2\pi/a=1.047198\ {\rm bohr^{-1}}$, 8 electrons, and orbitals periodic in the cell. The occupied energies are $-1.546513$ Ha and three times $-0.626906$ Ha, the lowest empty one is $-0.130591$ Ha, and the gap is $0.496315$ Ha. The response basis holds the 122 functions $\sqrt{2/\mathcal V}\cos\mathbf G\cdot\mathbf r$ and $\sqrt{2/\mathcal V}\sin\mathbf G\cdot\mathbf r$ with $0<|\mathbf G|^2\le9k^2$, one of each pair $\pm\mathbf G$, and $v_P=4\pi/G^2$. The constant function is omitted: its matrix element between an occupied and an empty orbital vanishes. The reference sum uses $17^3=4913$ product states and gives $E_{\rm exact}=-0.298696$ Ha, or $-8.1279$ eV.

## How the energy depends on the response

Every comparison below rests on two properties of $F$. Take a segment $\Pi(t)=\Pi_A+tX$, $0\le t\le1$, between two negative semidefinite matrices; every point on it is a convex combination and is again negative semidefinite. Let $Y=(1-\Pi)^{-1}$, whose eigenvalues lie in $(0,1]$. From ${\rm Tr}\ln A=\ln\det A$ and $\frac{d}{dt}\ln\det A={\rm Tr}\,A^{-1}\dot A$ with $A=1-\Pi$, $\dot A=-X$,

$$\frac{dF}{dt}={\rm Tr}\,[SX],\qquad S=1-(1-\Pi)^{-1}\ge0 .$$

$S$ is the scaled difference $v-W$ between the bare and the RPA-screened interaction. If $X\le0$ then ${\rm Tr}\,SX={\rm Tr}\,S^{1/2}XS^{1/2}\le0$ for all $t$: adding negative semidefinite response lowers the energy. Differentiating $Y(1-\Pi)=1$ gives $\dot Y=YXY$, so

$$\frac{d^2F}{dt^2}=-{\rm Tr}\,[YXYX]=-{\rm Tr}\,\big[(Y^{1/2}XY^{1/2})^2\big]\le0 ,$$

the last matrix being the square of a symmetric one. $F$ is concave and lies below its tangent:

$$E[\Pi_B]\le E[\Pi_A]+\frac1{2\pi}\int_0^\infty d\omega\,{\rm Tr}\,S_A(\Pi_B-\Pi_A).$$

## First design: stop the sum at N

Let $\Pi_N$ be the sum with $a\le N$. The dropped part $\Pi-\Pi_N$ is negative semidefinite at every frequency, so $E_{\rm exact}\le E_N$: truncation always loses correlation energy. In the model, $N=26$ gives $E_N=-0.191359$ Ha, which is $107.3$ mHa above the reference, or $107.3/298.7=36\%$ of $|E_{\rm exact}|$. At $N=120$ the error is still $9.6$ mHa.

The loss has a simple origin. The function $f_P\phi_i$ is spread over orbitals whose mean energy, as shown below, lies $\tfrac12\langle|\nabla f_P|^2\rangle_i/\langle f_P^2\rangle_i$ above $\varepsilon_i$. For a cosine and sine pair taken together this is $G^2/2$, which is $9k^2/2=4.93$ Ha at the edge of the response basis, so the mean lies between $-1.547+4.935=3.39$ Ha and $-0.627+4.935=4.31$ Ha, while the first dropped level at $N=26$ lies at $1.7086$ Ha. At large $G$ the mean energy of $f_P\phi_i$ is therefore well above every kept state. Two facts about the missing states are available without computing them: their total weight and their mean energy.

## Closure: the missing weight

Completeness, $\sum_n|n\rangle\langle n|=1$, gives $\sum_n\langle i|f_P|n\rangle\langle n|f_Q|i\rangle=\langle i|f_Pf_Q|i\rangle$. The sum includes $n=i$ and the other occupied orbitals, so these must be subtracted along with the kept empty ones:

$$M^{(0)}_{i}\equiv\sum_{a>N}b_{ia}b_{ia}^T,\qquad M^{(0)}_{i,PQ}=\langle i|f_Pf_Q|i\rangle-\sum_{n\le N}b_{in,P}\,b_{in,Q}.$$

By its definition $M^{(0)}_i\ge0$. Closure cannot be used in $\Pi$ directly because $g(\Delta_{ia},\omega)$ depends on $a$. Setting $\varepsilon_a\to\bar\varepsilon$ for all $a>N$, with $\bar\varepsilon$ above the highest occupied level, makes $g$ a common factor and yields the $\bar\Pi$ stated at the top, with $\bar\Delta_i=\bar\varepsilon-\varepsilon_i>0$. The added term is negative semidefinite, so $E(\bar\varepsilon)\le E_N$ for every admissible $\bar\varepsilon$.

If all dropped states share one energy, $\bar\Pi$ at that energy equals $\Pi$. If $\bar\varepsilon\to\infty$, then $E(\bar\varepsilon)\to E_N$. The tangent inequality about $\bar\Pi$ gives $0\le E_N-E(\bar\varepsilon)\le\frac{2}{\pi}\sum_i\int g(\bar\Delta_i,\omega)\,{\rm Tr}\,\bar SM^{(0)}_i\,d\omega$. Each eigenvalue $-p/(1-p)$ of $\bar S$ is at most $-p$, so $\bar S\le-\bar\Pi$, and the integrand is bounded by products of $g(\bar\Delta_i,\omega)$ with other $g$ functions; the integral of such a product is $\pi/[2(\bar\Delta_i+\Delta)]$, derived below, and vanishes in the limit. The truncated sum is therefore the member $\bar\varepsilon=\infty$ of the family, and the design question is which finite value to take.

## Second design: the nearest known energy

The only dropped energy close at hand is $\varepsilon_{N+1}$. In the model at $N=26$ it gives $E(\varepsilon_{N+1})=-0.338347$ Ha, which is $39.7$ mHa below the reference. The error has changed sign. One is tempted to say that a smaller denominator means a larger response, but this is false at finite frequency:

$$\partial_\Delta g=\frac{\omega^2-\Delta^2}{(\Delta^2+\omega^2)^2},\qquad \partial_\Delta^2g=\frac{-2\Delta(\Delta^2+\omega^2)-4\Delta(\omega^2-\Delta^2)}{(\Delta^2+\omega^2)^3}=\frac{2\Delta(\Delta^2-3\omega^2)}{(\Delta^2+\omega^2)^3}.$$

For $\omega>\Delta$ lowering $\Delta$ weakens the response, and $g$ is concave for $\Delta<\sqrt3\,\omega$. Moreover $\int_0^\infty g\,d\omega=[\arctan(\omega/\Delta)]_0^\infty=\pi/2$ for any $\Delta$: a change of denominator only moves response between low and high frequency. Its effect on the energy comes from the frequency dependence of $S$, which has to be made explicit.

Suppose $\Pi$ is a finite sum of terms labelled $\mu$, with vectors $b_\mu$ and energies $\Delta_\mu>0$. Let $D={\rm diag}(\Delta_\mu)$, let $C$ have columns $2\sqrt{\Delta_\mu}\,b_\mu$, and let $A=D^2+\omega^2$. Then $\Pi=-CA^{-1}C^T$. The inverse of $1-\Pi$ is $1-C(A+C^TC)^{-1}C^T$, as multiplication shows:

$$(1+CA^{-1}C^T)\big(1-C(A+C^TC)^{-1}C^T\big)=1+CA^{-1}C^T-CA^{-1}\,[A+C^TC]\,(A+C^TC)^{-1}C^T=1,$$

where the two terms with a minus sign were combined by writing $C=CA^{-1}A$. Diagonalize the positive definite matrix $D^2+C^TC=Z\,{\rm diag}(\Omega_\nu^2)\,Z^T$ and set $u_\nu=Cz_\nu$. Then

$$S(i\omega)=\sum_\nu\frac{u_\nu u_\nu^T}{\Omega_\nu^2+\omega^2},$$

with the RPA excitation energies $\Omega_\nu>0$. The frequency integral of one pole against $g$ follows from partial fractions,

$$\int_0^\infty\frac{\Delta\,d\omega}{(\Delta^2+\omega^2)(\Omega^2+\omega^2)}=\frac{\Delta}{\Delta^2-\Omega^2}\left[\frac{\pi}{2\Omega}-\frac{\pi}{2\Delta}\right]=\frac{\pi}{2\Omega(\Delta+\Omega)},$$

and holds at $\Delta=\Omega$ by continuity; multiplied by $\Omega$ it is the product integral used above. After integration the kernel is $1/(\Delta+\Omega)$, which is decreasing and convex in $\Delta$ for all $\Delta>0$. The properties that $g$ lacks at fixed $\omega$ are present in the energy.

Apply the tangent inequality about the exact response, $\Pi_A=\Pi$ and $\Pi_B=\bar\Pi$. With $\bar\Pi-\Pi=-4\sum_i\sum_{a>N}[g(\bar\Delta_i)-g(\Delta_{ia})]\,b_{ia}b_{ia}^T$ and the factor $\frac{1}{2\pi}\cdot(-4)\cdot\frac{\pi}{2}=-1$,

$$E(\bar\varepsilon)-E_{\rm exact}\le-\sum_i\sum_{a>N}\sum_\nu\frac{(u_\nu\cdot b_{ia})^2}{\Omega_\nu}\left[\frac1{\bar\Delta_i+\Omega_\nu}-\frac1{\Delta_{ia}+\Omega_\nu}\right].$$

For $\bar\varepsilon\le\varepsilon_{N+1}$ every bracket is non-negative, so $E(\varepsilon_{N+1})\le E_{\rm exact}$. The pole form was derived for finitely many terms. For an infinite spectrum one applies the inequality to the first $N_{\rm tot}$ states, with $M^{(0)}_i$ replaced by its partial sum, and lets $N_{\rm tot}\to\infty$. Both responses then converge at each $\omega$; the integrands obey $|F|\le\tfrac12{\rm Tr}\,\Pi^2\le\tfrac12({\rm Tr}\,\Pi)^2$, and $|{\rm Tr}\,\Pi|$ is bounded uniformly by a constant at small $\omega$ (from $g\le1/\Delta$ and closure) and by a constant over $\omega^2$ at large $\omega$ (from $g\le\Delta/\omega^2$ and the sum rule of the next section), so the limit passes through the integral.

The second design fails as an estimate but supplies a strict lower bound. To do better one needs to know where the dropped weight lies in energy.

## The f-sum rule: the missing first moment

For a local potential $v$ commutes with $f_Q$, and the product rule gives $[h,f_Q]\psi=-\tfrac12(\nabla^2f_Q)\psi-\nabla f_Q\cdot\nabla\psi$. The first term is a multiplication and commutes with $f_P$. For the second, $[f_P,-\nabla f_Q\cdot\nabla]\psi=-f_P\nabla f_Q\cdot\nabla\psi+\nabla f_Q\cdot\nabla(f_P\psi)=(\nabla f_P\cdot\nabla f_Q)\psi$. Hence $[f_P,[h,f_Q]]=\nabla f_P\cdot\nabla f_Q$. Expanding the same double commutator gives $f_Phf_Q-f_Pf_Qh-hf_Qf_P+f_Qhf_P$. In the eigenstate $\phi_i$ the two middle terms give $-2\varepsilon_i\langle f_Pf_Q\rangle_i$, and the outer two are equal because $h$ is symmetric and all functions are real. Inserting the complete set between $f_P$ and $f_Q$,

$$\sum_n(\varepsilon_n-\varepsilon_i)\,b_{in,P}\,b_{in,Q}=\langle i|f_P(h-\varepsilon_i)f_Q|i\rangle=\tfrac12\langle i|\nabla f_P\cdot\nabla f_Q|i\rangle .$$

Dividing a diagonal element by $\langle f_P^2\rangle_i$ gives the mean energy quoted for the first design. Subtracting the kept states, again with the occupied ones, some of which enter with negative $\varepsilon_n-\varepsilon_i$,

$$M^{(1)}_i\equiv\sum_{a>N}\Delta_{ia}\,b_{ia}b_{ia}^T,\qquad M^{(1)}_{i,PQ}=\tfrac12\langle i|\nabla f_P\cdot\nabla f_Q|i\rangle-\sum_{n\le N}(\varepsilon_n-\varepsilon_i)\,b_{in,P}\,b_{in,Q}.$$

The program compares both moments, computed from real-space quadrature, with explicit sums over the dropped reference states at $N=26$. The largest differences are $2.3\times10^{-16}$ Ha for $M^{(0)}$ and $7.2\times10^{-16}\ {\rm Ha^2}$ for $M^{(1)}$, the level of rounding. On the program's grid, closure over all grid states would be an identity, so the first figure shows that the states beyond the 4913 carry no visible weight and that the reference is converged. The gradient form of $M^{(1)}$ is not an identity of the grid, so the second figure tests the commutator algebra.

Two assumptions entered, and each can fail. The first is locality. A nonlocal term with kernel $V(\mathbf r,\mathbf r')$ has $[V,f_Q](\mathbf r,\mathbf r')=V(\mathbf r,\mathbf r')\,[f_Q(\mathbf r')-f_Q(\mathbf r)]$, and the outer commutator multiplies the kernel by $f_P(\mathbf r)-f_P(\mathbf r')$. The moment gains

$$-\tfrac12\iint\phi_i(\mathbf r)V(\mathbf r,\mathbf r')\phi_i(\mathbf r')\,[f_P(\mathbf r)-f_P(\mathbf r')]\,[f_Q(\mathbf r)-f_Q(\mathbf r')] .$$

In a one-dimensional test with a projector of strength $0.5$ Ha and $f=\cos kx$, the moment of the lowest state is $0.151755$ Ha, the gradient term $0.204419$ Ha and the extra term $-0.052665$ Ha, which is $26\%$ of the gradient term. With nonlocal pseudopotentials or exchange operators the term must be added; once it is, the bounds below do not use locality again. The closed forms of the high-frequency limit in the next paragraph, including $-n_P\omega_p^2$, hold only for a local potential; otherwise the limit gains $-4$ times the sum of the extra term over the occupied orbitals. The second assumption is $h\phi_n=\varepsilon_n\phi_n$ for the kept states. Orbitals that are eigenvectors only within an incomplete orbital basis do not satisfy it, the dropped space is then not spanned by eigenstates above $\varepsilon_{N+1}$, and the bounds are no longer guaranteed.

The moment fixes the high-frequency response. The quantity $\omega^2g=\Delta/(1+\Delta^2/\omega^2)$ rises monotonically to $\Delta$, so the limit may be taken term by term in any diagonal quadratic form. Adding the occupied–occupied terms, which cancel by antisymmetry, extends the sum over $a$ to all $n$, and with $\rho=2\sum_i\phi_i^2$,

$$\lim_{\omega\to\infty}\omega^2\,\Pi_{PQ}=-4\sum_i\tfrac12\langle i|\nabla f_P\cdot\nabla f_Q|i\rangle=-\int\rho\,\nabla f_P\cdot\nabla f_Q .$$

For a cosine and sine pair, $|\nabla f^c|^2+|\nabla f^s|^2=\frac{2}{\mathcal V}\frac{4\pi}{G^2}G^2$, a constant, so the pair contributes $-2\omega_p^2$ to the trace, with $\omega_p^2=4\pi N_e/\mathcal V$. Thus $\omega^2\,{\rm Tr}\,\Pi\to-n_P\omega_p^2$, and in the model $\omega_p^2=4\pi\cdot8/216=0.465421\ {\rm Ha^2}$. The fraction of this trace that a response exhausts is $0.23230$ for $\Pi_N$ at $N=26$ and $0.65103$ for the second design.

Truncation bounds $E_{\rm exact}$ from above and the choice $\bar\varepsilon=\varepsilon_{N+1}$ bounds it from below, while closure and the f-sum rule supply the weight and first energy moment of the dropped orbitals. It remains to use these moments to choose $\bar\varepsilon$ and to prove the tighter upper bound $E_{\rm exact}\le E(\varepsilon^*)$.
